# Light escaping a SiC surface from a c-axis dipole

## Problem

A colour centre in hexagonal SiC emits like an electric dipole oscillating along the crystal's c axis. It lies many wavelengths below a flat surface to air. In a c-face sample the c axis is normal to that surface; in an a-face sample it lies in the surface. Take a refractive index $n=2.6$ and neglect Fresnel losses, so that every ray able to leave is fully transmitted.

(a) What fraction of the emitted light escapes through the surface in each sample?

(b) How do the two fractions scale with $n$?

(c) How far do the neglected effects move the answers?

The crystal is first treated as lossless and isotropic. Light returned from the back of the sample is not counted.

## Solution

### The emission pattern and the escape cone

The far field along a unit vector $\hat r$ is proportional to the part of the dipole $\mathbf p$ transverse to the ray, $\mathbf p-(\mathbf p\cdot\hat r)\hat r$. Its length is $p\sin\alpha$, where $\alpha$ is the angle between ray and dipole, so the power per solid angle varies as $\sin^2\alpha$. With $t=\cos\alpha$,

$$\int\sin^2\alpha\,d\Omega=2\pi\int_{-1}^{1}(1-t^2)\,dt=\frac{8\pi}{3},$$

and the fraction emitted per solid angle is $(3/8\pi)\sin^2\alpha$.

Let $\theta$ be the angle inside SiC from the outward normal, $\theta'$ the angle in air, and $x=\cos\theta$. Snell's law, $n\sin\theta=\sin\theta'$, has a real solution $\theta'$ only for $\sin\theta\le 1/n$. The edge of the escape cone is therefore at

$$\sin\theta_c=\frac1n,\qquad \mu\equiv\cos\theta_c=\sqrt{1-\frac1{n^2}}.$$

For $n=2.6=13/5$ this gives $\theta_c=22.6^\circ$ and $\mu=\sqrt{1-25/169}=12/13$.

### (a) The two fractions

**c-face.** The dipole is along the normal, so $\alpha=\theta$. With $d\Omega=2\pi\,dx$ after the azimuthal integration,

$$f_c=\frac34\int_\mu^1(1-x^2)\,dx=\frac34\left(\frac23-\mu+\frac{\mu^3}3\right)=\frac{2-3\mu+\mu^3}{4}=\frac{(1-\mu)^2(2+\mu)}4 .$$

**a-face.** The dipole lies in the surface. With the azimuth $\phi$ measured from it, $\cos\alpha=\sin\theta\cos\phi$. The mean of $\cos^2\phi$ is $1/2$, so the azimuthal mean of $\sin^2\alpha$ is $1-(1-x^2)/2=(1+x^2)/2$, and

$$f_a=\frac38\int_\mu^1(1+x^2)\,dx=\frac38\left(\frac43-\mu-\frac{\mu^3}3\right)=\frac{4-3\mu-\mu^3}{8}=\frac{(1-\mu)(4+\mu+\mu^2)}8 .$$

Inserting $\mu=12/13$:

$$f_c=\frac14\cdot\frac1{169}\cdot\frac{38}{13}=\frac{19}{4394}=0.43\,\%,$$

$$f_a=\frac18\cdot\frac1{13}\cdot\frac{676+156+144}{169}=\frac{122}{2197}=5.6\,\%.$$

The a-face sample releases 12.8 times as much light. If the centre emits $10^7$ photons/s in both samples, $4.3\times10^4$ photons/s leave the c-face and $5.6\times10^5$ photons/s leave the a-face.

Three equal, incoherent dipoles along perpendicular axes radiate isotropically, because their three values of $\sin^2\alpha$ add to $3-1=2$ in every direction. One is normal to the surface and two lie in it, so $(f_c+2f_a)/3$ must equal the cone's share of the full sphere, $(1-\mu)/2$. The formulas give $(3/2-3\mu/2)/3$, which agrees; the value is 3.8 %.

### (b) Scaling with the index

Put $u=1/n^2$. Then

$$\mu=(1-u)^{1/2}=1-\frac u2-\frac{u^2}8-\dots,\qquad \mu^3=(1-u)^{3/2}=1-\frac{3u}2+\frac{3u^2}8+\dots$$

In $f_c$ the constants cancel, and so do the linear terms, $3u/8-3u/8$. The quadratic terms give $3u^2/32+3u^2/32$. In $f_a$ the linear terms give $3u/16+3u/16$, while the quadratic ones cancel. To leading order,

$$f_c\simeq\frac{3}{16n^4},\qquad f_a\simeq\frac{3}{8n^2},\qquad \frac{f_a}{f_c}\simeq2n^2 .$$

The solid angle of the cone accounts for one factor $1/n^2$ in both. The c-face cone also surrounds the axis along which the dipole does not radiate. Inside it $\sin^2\theta$ is at most $1/n^2$, which supplies the second factor.

At $n=2.6$ the estimates are 0.41 % and 5.5 %, lower than the full formulas by 5.1 % and 0.1 % of their values. The estimated ratio is 13.5. In the opposite limit, $n\to1$, $\mu\to0$ and both fractions become $1/2$: there is no optical boundary, and half the light goes up.

### (c) The neglected effects

**Fresnel loss.** Let $r_s$ be the reflection coefficient of the electric field for s polarization, and $r_p$ that of the magnetic field for p polarization. For s waves, continuity of the tangential electric and magnetic fields gives $1+r_s=t_s$ and $n\cos\theta(1-r_s)=\cos\theta'\,t_s$. For p waves it gives $1+r_p=t_p$ and $\cos\theta(1-r_p)=n\cos\theta'\,t_p$. Eliminating $t_s$ and $t_p$,

$$r_s=\frac{n\cos\theta-\cos\theta'}{n\cos\theta+\cos\theta'},\qquad r_p=\frac{\cos\theta-n\cos\theta'}{\cos\theta+n\cos\theta'} .$$

Energy conservation gives the transmittances $T=1-r^2$ inside the cone. The normal dipole has a field $\propto\sin\theta$, entirely p polarized. The in-surface dipole has a p part $\cos\theta\cos\phi$ and an s part $-\sin\phi$, with mean squares $x^2/2$ and $1/2$. Hence

$$f_c^T=\frac34\int_\mu^1(1-x^2)T_p\,dx,\qquad f_a^T=\frac38\int_\mu^1(x^2T_p+T_s)\,dx .$$

These give 0.40 % and 4.2 %, or mean transmittances of 0.92 and 0.76. The c-face loses less mainly because its light is entirely p polarized, and $r_p=0$ at $\tan\theta=1/n$, just inside the cone's edge. About half of the a-face light is s polarized, with a mean transmittance of only 0.635, against 0.895 for its p part. The normal dipole gains a little more, from 0.895 to 0.92, because it sends about two thirds of its escaping light into the outer quarter of the cone's angular range.

**Tilt and impure polarization.** Tilt the dipole by $\delta$ from the normal. Then $\cos\alpha=\cos\delta\cos\theta+\sin\delta\sin\theta\cos\phi$. When this is squared and averaged over $\phi$, the cross term vanishes, leaving

$$\overline{\sin^2\alpha}=\cos^2\delta\,(1-x^2)+\sin^2\delta\,\frac{1+x^2}2,\qquad f=f_c\cos^2\delta+f_a\sin^2\delta .$$

A tilt of $4^\circ$ raises the c-face fraction by 5.8 % of its value. Tilting the a-face dipole out of the surface by the same angle lowers its fraction by 0.45 %.

If a share $w$ of the emitted power comes from dipoles perpendicular to c, the c-face fraction is $(1-w)f_c+wf_a$. It doubles at $w=f_c/(f_a-f_c)=8.4\,\%$. The small c-face value is thus sensitive to the purity of the dipole.

**Birefringence.** Let $n_o$ and $n_e$ be the ordinary and extraordinary indices, $k_0$ the vacuum wavenumber, and $k_c$ and $\kappa$ the wavevector components along and across c. For a source $S$ along c, Maxwell's equations for one plane-wave component read

$$(k_c^2-k_0^2n_o^2)E_\perp-\kappa k_cE_c=0,\qquad(\kappa^2-k_0^2n_e^2)E_c-\kappa k_cE_\perp=S .$$

Eliminate $E_\perp$ and define $q_c=k_c/(k_0n_o)$, $q_\perp=\kappa/(k_0n_e)$ and $q^2=q_c^2+q_\perp^2$. The result is

$$E_c=\frac{S}{k_0^2n_e^2}\,\frac{1-q_c^2}{q^2-1}.$$

Radiated power comes from the pole at $q=1$. It is therefore spread over the unit sphere of $\mathbf q$ with weight $1-q_c^2$, which is again the $\sin^2$ pattern. A wave escapes if its wavevector component in the surface is below $k_0$. On the c-face this means $n_eq_\perp<1$, so $f_c$ keeps its form with $n$ replaced by $n_e$. On the a-face the condition is $(n_oq_c)^2+(n_eq_y)^2<1$, an elliptical cone, where $y$ is the in-surface direction across c. For $n_o=2.60$ and $n_e=2.65$ the fractions are 0.40 % and 5.4 %, lower by 7.5 % and 2.0 % of their values at $n=2.6$.

**Finite depth.** With nothing returning from below, the depth $d$ changes only the phase of the waves reaching the surface, not the power sent into air. It does change the total emission. Downward waves interfere with reflected ones, whose relative phase factor is $e^{i\psi}$ with $\psi=2nk_0dx$. For the normal dipole the downward power contains $|1+r_pe^{i\psi}|^2$. Adding the transmitted part, $1-|r_p|^2$, gives $2+2\,\mathrm{Re}(r_pe^{i\psi})$. For the in-surface dipole the magnetic field of the p part has opposite signs above and below, so $r_p$ enters with a minus sign. The emission rates relative to bulk SiC are

$$F_c=1+\frac32\int_0^1(1-x^2)\,\mathrm{Re}(r_pe^{i\psi})\,dx,$$

$$F_a=1+\frac34\int_0^1\mathrm{Re}\left[(r_s-x^2r_p)e^{i\psi}\right]dx,$$

with $\cos\theta'=i\sqrt{n^2\sin^2\theta-1}$ outside the cone. The escaping fractions become $f^T/F$. At a vacuum wavelength of 900 nm and depths sampled from 1000 to 3000 nm, the rates differ from bulk by at most 0.11 % (c-face) and 1.8 % (a-face). At 100 nm they are 0.89 and 0.88 of bulk, so the fractions rise by 12 % and 14 %. Nearer the surface the two faces part. $F_c$ falls to 0.43, 0.23 and 0.08 at 50, 30 and 10 nm, while $F_a$ stays within 10 % of 1. The c-face fraction $f_c^T/F_c$ therefore grows, and the ratio of the a-face to the c-face fraction drops to 4.3, 2.3 and 0.85.

**Finite aperture.** An objective of numerical aperture NA accepts $\sin\theta'\le\mathrm{NA}$, hence $\sin\theta\le\mathrm{NA}/n$. The formulas hold with $\mu=\sqrt{1-(\mathrm{NA}/n)^2}$. The c-face suffers more, since its light lies near the edge of the cone.

Each row below changes one thing from the first row.

| Case | c-face (%) | a-face (%) | Ratio |
|---|---:|---:|---:|
| Ideal, $n=2.6$ | 0.43 | 5.55 | 12.8 |
| Fresnel loss | 0.40 | 4.22 | 10.6 |
| Dipole tilted $4^\circ$ | 0.46 | 5.53 | 12.1 |
| Birefringence | 0.40 | 5.44 | 13.6 |
| NA = 0.9 | 0.28 | 4.50 | 16.0 |

### Relation to real samples

The index, the birefringence and the 900 nm wavelength are rough typical values for near-infrared centres in hexagonal SiC. Commercial c-face wafers are often cut about $4^\circ$ off axis, which is the tilt used here. Of the effects in the table, Fresnel loss moves the a-face result most, by about a quarter, while the c-face result changes most when the aperture is limited. Real centres may also emit partly from dipoles perpendicular to c. With Fresnel loss included, a share of $0.40/(4.22-0.40)$, about 10 %, would double the c-face yield. Surface roughness and light returned from the back are not included. For a given centre with a c-axis dipole, at a depth of about 100 nm or more under a flat, uncoated surface and at equal emission rate, the a-face releases roughly ten times as much light into air. This does not hold for shallower centres, for which the advantage shrinks and is lost near 10 nm. If an objective collects only part of that light, the advantage is larger: for a small aperture and a dipole exactly along the c-face normal, the ratio of the two fractions grows as $2(n/\mathrm{NA})^2$. In real samples this growth is capped. With the c-face dipole tilted by $\delta$, the term $f_a\sin^2\delta$ eventually dominates and the ratio cannot exceed $1/\sin^2\delta$, about 200 for $4^\circ$. A small share $w$ of emission from perpendicular dipoles likewise limits it to about $1/w$, or 20 for $w=5\,\%$. The numerical output lists the values at higher precision.

## Computed values

```
refractive index n = 2.60
critical angle = 22.62 deg
cosine of critical angle mu = 0.923077
c-face fraction f_c = 19/4394 = 0.4324 %
a-face fraction f_a = 122/2197 = 5.5530 %
ratio f_a/f_c = 12.842
isotropic emitter fraction = 3.8462 %
large-n estimate, c-face = 0.4103 %
large-n estimate, a-face = 5.5473 %
error of estimate, c-face = -5.11 %
error of estimate, a-face = -0.102 %
large-n ratio 2n^2 = 13.52
emission rate assumed = 1.0e+07 photons/s
escaping rate, c-face = 4.324e+04 photons/s
escaping rate, a-face = 5.553e+05 photons/s
with Fresnel loss, c-face = 0.3993 %
with Fresnel loss, a-face = 4.2174 %
mean transmittance, c-face = 0.9234
mean transmittance, a-face = 0.7595
ratio a/c with Fresnel loss = 10.563
miscut assumed = 4.0 deg
c-face fraction with miscut = 0.4573 %
relative change, c-face = 5.76 %
relative change, a-face, same tilt = -0.45 %
perpendicular-dipole share doubling f_c = 8.44 %
indices assumed: n_o = 2.60, n_e = 2.65
birefringent c-face fraction = 0.3999 %
birefringent a-face fraction = 5.4440 %
relative change, c-face = -7.53 %
relative change, a-face = -1.96 %
vacuum wavelength assumed = 900 nm
wavelength in SiC = 346.2 nm
max rate change, depth 1000-3000 nm, c-face = 0.106 %
max rate change, depth 1000-3000 nm, a-face = 1.797 %
rate relative to bulk, depth 100 nm, c-face = 0.8947
rate relative to bulk, depth 100 nm, a-face = 0.8753
numerical aperture assumed = 0.90
collected, no Fresnel loss, c-face = 0.2807 %
collected, no Fresnel loss, a-face = 4.4963 %
ratio a/c within aperture = 16.016
```
